# Shear piezoelectricity and the zero-polarisation tilt of coherent InGaN on GaN

## The problem

A thin InGaN layer grows coherently on thick, unstrained GaN whose surface normal is tilted by an angle $\theta$ from the polar axis $+c$. The jump of normal polarisation, layer minus substrate, is $\Delta P$. Rotate the strain and piezoelectric tensors to the tilted plane. Is there an angle below 90° at which $\Delta P=0$, and how does it depend on the shear coefficient $e_{15}$?

**Axes.** In the crystal frame $z\parallel c$, and the tilt lies in the $xz$ plane. Write $u=\sin\theta$, $w=\cos\theta$, $s=u^2$, $r=w^2=1-s$. The surface normal is $\mathbf n=(u,0,w)$, and the in-plane axes are $\mathbf x'=(w,0,-u)$ and $\mathbf y'=\mathbf y$. Wurtzite elasticity and piezoelectricity are isotropic about $c$, so the azimuth of the tilt does not matter.

**Piezoelectricity.** Polarisation is positive along $+c$, and to first order in strain

$$P_x=2e_{15}\varepsilon_{xz},\qquad P_z=e_{31}(\varepsilon_{xx}+\varepsilon_{yy})+e_{33}\varepsilon_{zz}.$$

The coefficients are the proper ones: they give charge per area of the relaxed layer.

**Misfit.** Strain is measured from the relaxed layer (L), which must match the substrate (S):

$$m_1=a_S/a_L-1,\qquad m_3=c_S/c_L-1.$$

**Spontaneous part.** Charge must be compared on the same interface cell. The flux of a polarisation along $c$ depends on the cell area projected on the basal plane. That area involves $x$ and $y$ lengths alone, so in the relaxed layer it is larger by $(a_L/a_S)^2$. The spontaneous part of the jump is therefore $P_0w$, with

$$P_0=P_L(a_L/a_S)^2-P_S .$$

A different reference structure adds a fixed charge $q$ per basal cell, that is, terms proportional to $q/a_L^2$ and $q/a_S^2$. These cancel in $P_0$, but not in $P_L-P_S$. The cancellation rests on coherence: layer and substrate must have the same number of cells per interface area.

**Data.** These are rough round values in the regime of InGaN with about 20 % indium:

- $a_S,c_S=0.319,\,0.519$ nm and $a_L,c_L=0.326,\,0.529$ nm
- $C_{11},C_{12},C_{13},C_{33},C_{44}=360,140,100,360,95$ GPa
- $e_{31}=-0.55$ and $e_{33}=1.00$ C/m²
- $P_S=-3.40$ and $P_L=-3.60$ μC/cm²

They give $m_1=-2.147\,\%$, $m_3=-1.890\,\%$ and $P_0=-0.360$ μC/cm². A strain of 1 % times 1 C/m² is 1 μC/cm².

## A tempting solution

On the $c$ plane the strain is known. The layer takes the in-plane strain $m_1$, and a free surface requires $\sigma_{zz}=2C_{13}m_1+C_{33}\varepsilon_{zz}=0$. Hence $\varepsilon_{zz}=-2C_{13}m_1/C_{33}=+1.193\,\%$, and the jump is

$$\Delta P(0)=P_0+2m_1\left(e_{31}-e_{33}\frac{C_{13}}{C_{33}}\right)=-0.360+3.555=3.195\ \mu\text{C/cm}^2 .$$

This polarisation points along $c$. On a tilted plane one takes its normal component,

$$\Delta P(\theta)=\Delta P(0)\cos\theta .$$

The strain has no $xz$ component, so $e_{15}$ drops out. The jump vanishes at 90° and nowhere below. On the (11-22) plane, where $\tan\theta=c_S/a_S$ and $\theta=58.42°$, it would be $3.195\times0.524=1.67$ μC/cm² for any $e_{15}$.

## Where it fails

The projection is sound; the strain is not. It belongs to a layer matched on the $c$ plane. On (11-22), with $r=0.274$ and $s=0.726$, it would give along $\mathbf x'$

$$r\,m_1+s\,(1.193\,\%)=+0.28\,\%,$$

whereas matching the substrate in that direction requires

$$r\,m_1+s\,m_3=-1.96\,\%.$$

The layer would not be coherent. Nor would its surface be free: $\sigma_{xx}\neq0$ now produces a traction $u\sigma_{xx}$. Tilting the plane changes the elastic problem, which must be solved again before anything is projected.

## The strain on the tilted plane

Let $H$ be the displacement gradient of the layer. The map $H_m=\mathrm{diag}(m_1,m_1,m_3)$ takes the relaxed layer lattice to the substrate lattice. Coherence requires $H\mathbf t=H_m\mathbf t$ for every in-plane vector $\mathbf t$, so $H-H_m$ can act on the normal alone: $H=H_m+\mathbf b\otimes\mathbf n$. The $y$ traction equation is $(C_{66}s+C_{44}r)b_y=0$, so $b_y=0$. The symmetric part of $H$ is then

$$\varepsilon_{xx}=m_1+ub_x,\quad \varepsilon_{yy}=m_1,\quad \varepsilon_{zz}=m_3+wb_z,\quad 2\varepsilon_{xz}=wb_x+ub_z .$$

Define the misfit stresses

$$X=(C_{11}+C_{12})m_1+C_{13}m_3=-12.627\ \text{GPa},$$
$$Z=2C_{13}m_1+C_{33}m_3=-11.100\ \text{GPa}.$$

Hooke's law gives

$$\sigma_{xx}=X+C_{11}ub_x+C_{13}wb_z,\quad \sigma_{zz}=Z+C_{13}ub_x+C_{33}wb_z,\quad \sigma_{xz}=C_{44}(wb_x+ub_z).$$

The conditions $u\sigma_{xx}+w\sigma_{xz}=0$ and $u\sigma_{xz}+w\sigma_{zz}=0$ become

$$(C_{11}s+C_{44}r)b_x+(C_{13}+C_{44})uw\,b_z=-uX,$$
$$(C_{13}+C_{44})uw\,b_x+(C_{44}s+C_{33}r)b_z=-wZ .$$

Cramer's rule gives $b_x=uN_1/D$ and $b_z=wN_3/D$, where

$$D=(C_{11}s+C_{44}r)(C_{44}s+C_{33}r)-(C_{13}+C_{44})^2sr,$$
$$N_1=-X(C_{44}s+C_{33}r)+(C_{13}+C_{44})Zr,$$
$$N_3=-Z(C_{11}s+C_{44}r)+(C_{13}+C_{44})Xs .$$

Elastic stability makes $D$ positive. The crystal shear is $2\varepsilon_{xz}=uwM/D$ with $M=N_1+N_3$. In this sum the terms $\mp C_{44}Xs$ and $\pm C_{44}Zr$ cancel, leaving

$$M=r(C_{13}Z-C_{33}X)+s(C_{13}X-C_{11}Z).$$

Here $M$ runs linearly in $s$ from 3436 GPa² at $s=0$ to 2733 GPa² at $s=1$. The shear is thus positive at every tilt between 0 and 90°, and this is how $e_{15}$ enters.

In the interface frame, $\mathbf b\otimes\mathbf n$ has no in-plane part, so

$$\varepsilon'_{xx}=rm_1+sm_3,\qquad \varepsilon'_{yy}=m_1,$$
$$\varepsilon'_{zz}=sm_1+rm_3+\frac{sN_1+rN_3}{D},\qquad 2\varepsilon'_{xz}=uw\left[2(m_1-m_3)+\frac{N_1-N_3}{D}\right].$$

## The rotated piezoelectric tensor

The normal polarisation is $n_ie_{ijk}\varepsilon_{jk}$. The matrix $E_{jk}=n_ie_{ijk}$ has the entries $E_{xx}=E_{yy}=we_{31}$, $E_{zz}=we_{33}$ and $E_{xz}=E_{zx}=ue_{15}$. Its components along the interface axes are

$$e'_{31}=\mathbf x'E\mathbf x'=w^3e_{31}+wse_{33}-2wse_{15},\qquad e'_{32}=we_{31},$$
$$e'_{33}=\mathbf nE\mathbf n=wse_{31}+w^3e_{33}+2wse_{15},$$
$$e'_{35}=\mathbf x'E\mathbf n=ur(e_{31}-e_{33})+u(r-s)e_{15}.$$

The jump is $P_0w+e'_{31}\varepsilon'_{xx}+e'_{32}\varepsilon'_{yy}+e'_{33}\varepsilon'_{zz}+2e'_{35}\varepsilon'_{xz}$. The same scalar is shorter in crystal components:

$$\Delta P=P_0w+2ue_{15}\varepsilon_{xz}+w[e_{31}(\varepsilon_{xx}+\varepsilon_{yy})+e_{33}\varepsilon_{zz}].$$

Insert the strains and take out the common factor $w$. With $K=P_0+2e_{31}m_1+e_{33}m_3=0.112$ μC/cm²,

$$\Delta P=\cos\theta\,\frac{Q(s)}{D(s)},\qquad Q=KD+e_{31}sN_1+e_{33}rN_3+e_{15}sM .$$

The factor $\cos\theta$ gives the zero at 90°, where the normal is perpendicular to $c$ and the crystal shear vanishes. At $s=0$ the formula returns the $c$-plane jump found above, so the tempting solution is right there. In between, a zero must satisfy $Q(s)=0$. Since $D$ is quadratic in $s$ and $N_1,N_3,M$ are linear, this is a quadratic equation.

## The angle for one value of $e_{15}$

Take $e_{15}=-0.3$ C/m². With the data above, in GPa²,

$$D=34200+32200s-32200s^2,$$
$$N_1=2381-1182s,\qquad N_3=1054+479s,\qquad M=3436-702s .$$

Collecting powers of $s$ gives

$$Q=1092.74-2879.48\,s+345.28\,s^2\quad(\text{GPa}^2\,\text{C/m}^2).$$

The roots are

$$s=\frac{2879.48\mp\sqrt{2879.48^2-4(345.28)(1092.74)}}{2(345.28)}=0.3985\ \text{ or }\ 7.94 .$$

The second is not a squared sine. The first gives $\theta_0=39.15°$.

The interface-frame sum confirms the balance. The strains $xx',yy',zz',2xz'$ are $-2.045$, $-2.147$, $1.610$ and $0.525\,\%$. The coefficients $e'_{31},e'_{32},e'_{33},e'_{35}$ are $0.238$, $-0.427$, $0.111$ and $-0.627$ C/m². In μC/cm²,

$$-0.487+0.916+0.179-0.329-0.279=0.000,$$

where the last term is $P_0\cos\theta_0$.

## How the angle moves with $e_{15}$

**Existence.** $Q(0)=1092.74$ does not contain $e_{15}$ and is positive. At the other end $D(1)=C_{11}C_{44}$ and $N_1(1)=-XC_{44}$, so

$$Q(1)=C_{44}(KC_{11}-e_{31}X)+e_{15}(C_{13}X-C_{11}Z).$$

This vanishes at the critical value

$$e_{15}^{c}=\frac{C_{44}(KC_{11}-e_{31}X)}{C_{11}Z-C_{13}X}=0.227\ \text{C/m}^2 .$$

Below it, $Q(1)<0<Q(0)$, and a quadratic with opposite signs at the two ends has one root between them. At the critical value $Q\approx1093-1068s-25s^2$, which is positive for $s<1$. A larger $e_{15}$ adds the positive amount $(e_{15}-e_{15}^c)sM$, so no tilted zero remains.

**Slope.** Differentiating $Q(s,e_{15})=0$ gives $Q'\,ds+sM\,de_{15}=0$, where $Q'=\partial Q/\partial s$. With $ds=2uw\,d\theta$,

$$\frac{d\theta_0}{de_{15}}=-\frac{\tan\theta_0\,M}{2Q'(s_0)}\quad\text{(radians)}.$$

$Q$ falls through its root, so $Q'<0$, and $M>0$: the angle rises with $e_{15}$. The reason is that positive $e_{15}$ adds a positive shear polarisation, which must be offset at a larger tilt.

| $e_{15}$ (C/m²) | $\theta_0$ (deg) | slope (deg per 0.1 C/m²) |
|---|---|---|
| −0.4 | 36.6 | 2.3 |
| −0.2 | 42.3 | 3.6 |
| 0.0 | 51.9 | 6.5 |
| +0.1 | 60.0 | 10.2 |
| +0.2 | 75.4 | 26.0 |
| +0.3 | none | – |

**Near the critical value.** Expand about $s=1$: $Q\approx(e_{15}-e_{15}^c)M(1)+Q'(1)(s-1)$. Setting this to zero gives

$$\cos^2\theta_0\approx\frac{M(1)}{-Q'(1)}\,(e_{15}^c-e_{15}).$$

The distance from 90° closes as a square root, so the slope grows without bound. This is why the last rows of the table change so fast.

**The inverse question.** Since $Q$ is linear in $e_{15}$, the value that puts the zero on a chosen plane is explicit:

$$e_{15}^*(s)=-\frac{KD+e_{31}sN_1+e_{33}rN_3}{sM}.$$

For (11-22) it is 0.084 C/m². The jump on that plane is $-1.05$ μC/cm² for $e_{15}=-0.3$ C/m² and $+0.59$ μC/cm² for $+0.3$ C/m². The tempting solution gave 1.67 for both.

**Composition.** $Q$ is linear and homogeneous in $P_0,m_1,m_3$. If all three scale together at fixed material coefficients, $\theta_0$ stays put in this linear theory. Indium content then moves the angle through changes in the coefficients and in the ratios of the three quantities.

## Fields, neglected effects and real layers

With field-free barriers, no free charge and a relative permittivity of 10, continuity of normal displacement gives the layer field $F=-\Delta P/(10\epsilon_0)$. On the $c$ plane it is $-3.61$ MV/cm, a drop of 1.08 V across a 3 nm well. On (11-22) it is $+1.19$ MV/cm for $e_{15}=-0.3$ C/m² and $-0.67$ MV/cm for $+0.3$ C/m². The value of $e_{15}$ thus decides the direction of the field, which on this plane reverses at $e_{15}=0.084$ C/m², not at zero.

The field also strains the layer. Including this weakens the $c$-plane field by 3 %. It does not move $\theta_0$, because the field, and with it the extra stress, vanishes there.

The other corrections, at $e_{15}=-0.3$ C/m², shift $\theta_0$ as follows:

- finite instead of small strain, with the coefficients held constant for the Green strain: $+0.2°$ (another strain measure changes this value, to about $+0.4°$ for logarithmic strain)
- $e_{31}$ raised by 0.1 C/m²: $-2.5°$
- $e_{33}$ raised by 0.1 C/m²: $-0.1°$
- an equal thermal change of $10^{-4}$ in both misfits, with $P_L$ and $P_S$ fixed and the area factor in $P_0$ updated: below $0.01°$ (about $0.03°$ if they change in opposite directions)
- $P_0$ raised by 0.2 μC/cm²: $+1.9°$
- $C_{13}$, $C_{12}$ or $C_{44}$ raised by 10 GPa: $+0.7°$, $-0.6°$, $+0.3°$ (the last also moves $e_{15}^c$ from 0.227 to 0.251 C/m²)
- using $P_L-P_S$ for $P_0$: $+1.5°$, an error and not a correction

The weak effect of $e_{33}$ at this value of $e_{15}$ has a simple cause; nearer the critical value the effect is larger. It multiplies $\varepsilon_{zz}=m_3+rN_3/D$, which at $\theta_0$ is $-1.89+1.79=-0.10\,\%$. Nonlinear piezoelectricity, that is, coefficients that depend on strain, is left out and its size is not estimated here.

Set beside real InGaN wells, the lattice and elastic data are ordinary rough values, but $e_{15}$ is not well settled: reported values for GaN differ even in sign. Within this model that moves the zero from near 40° to nonexistence, far more than the corrections listed. The $c$-plane field is high, about 1.2 times a rough bulk breakdown field of 3 MV/cm; free carriers and finite barriers would reduce it. Real tilted layers can also relax by slip. At $e_{15}=-0.3$ C/m², removing 10 % of the strain along $\mathbf x'$ while holding $P_0$ fixed raises the zero by about $0.65°$. This is only the piezoelectric part. In a relaxed layer the interface cells no longer match and the reference charge $q$ does not cancel: for $q/a_S^2$ near 1.35 C/m², the size of a layered-hexagonal reference, the net shift is $-2$ to $-3.5°$, depending on how the slip changes the cell area. The true shift depends on the charge carried by the misfit dislocations and is not fixed by this model. For the same $e_{15}$, a sheet of $10^{12}$ elementary charges per cm² equals the jump at 2° from the zero, so a crossing need not be sharply visible. In a diode the junction field remains even where $\Delta P=0$. Using this formula to choose a plane for zero jump therefore requires a coherent layer, with all three piezoelectric coefficients, $P_0$ and the elastic constants known for that alloy. A partly relaxed layer lies outside the formula: it needs its actual strain and also a new account of the spontaneous and dislocation charge. The numerical output gives the remaining digits.

## Values computed for the example and the checks

```
substrate a, c = 0.319, 0.519 nm
layer a, c = 0.326, 0.529 nm
C11,C12,C13,C33,C44 = 360 140 100 360 95 GPa
e31, e33 = -0.55, 1.00 C/m2
PS, PL = -3.40, -3.60 uC/cm2
misfits m1, m3 = -2.147, -1.890 %
misfit stresses X, Z = -12.627, -11.100 GPa
P0 = -0.360 uC/cm2
K = 0.112 uC/cm2
critical e15 = 0.2274 C/m2
e15 (C/m2), theta0 (deg), slope (deg per 0.1 C/m2):
  -0.4  36.59  2.31
  -0.3  39.15  2.83
  -0.2  42.31  3.56
  -0.1  46.38  4.66
  +0.0  51.88  6.51
  +0.1  60.00  10.25
  +0.2  75.37  26.00
  +0.3  no tilted zero
theta0 at 1e-04 C/m2 below critical = 89.10 deg
same from square-root law = 89.10 deg
Budget at e15 = -0.3 C/m2, theta0 = 39.15 deg
q0, q1, q2 = 1092.74, -2879.48, 345.28 GPa2 C/m2
root s0 = 0.39854
strain xx', yy' = -2.0449, -2.1472 %
strain zz', 2xz' = 1.6104, 0.5248 %
e'31, e'32 = 0.2380, -0.4265 C/m2
e'33, e'35 = 0.1110, -0.6270 C/m2
terms xx',yy',zz',xz',P0 = -0.487 0.916 0.179 -0.329 -0.279 uC/cm2
(11-22) tilt = 58.42 deg
e15 for zero on (11-22) = 0.0839 C/m2
c-plane jump = 3.195 uC/cm2
c-plane field = -3.609 MV/cm
c-plane drop over 3 nm = 1.083 V
(11-22), e15 -0.3: jump -1.051 uC/cm2, field 1.187 MV/cm, drop 0.356 V
(11-22), e15 +0.3: jump 0.592 uC/cm2, field -0.668 MV/cm, drop 0.200 V
Neglected effects: shift of theta0 (deg) at e15 = -0.3 C/m2
  finite strain +0.18
  e31 +0.1 C/m2 -2.45
  e33 +0.1 C/m2 -0.09
  thermal misfit 1e-4 +0.007
  10 % relaxation along x' +0.65
Error if P0 = PL - PS is used: +1.51 deg
offset giving 1e12 charges/cm2 = 1.95 deg
converse effect on c-plane field = -3.04 %
c-plane field / rough breakdown field of 3 MV/cm = 1.20
```
